**The symmetry argument**

Take two different real d orbitals φ_m and φ_m' on one site. Their exchange integral is the self-energy of the charge density ρ(r) = φ_m(r)φ_m'(r). Write ρ(q) = ∫d³r ρ(r) e^(−iq·r). Orthogonality gives ρ(q=0) = 0, so there is no monopole. Both orbitals are even under inversion, so ρ is even and has no dipole. The expansion of ρ(q) therefore has no term below order q².

A direct integral contains |φ_m|², whose Fourier transform is 1 at q = 0.

In constrained RPA (cRPA) the interaction W is screened by all electronic transitions except those inside the correlated d shell, which the low-energy model treats itself. Assume here that this screening is static, isotropic and diagonal in q. In Hartree atomic units,

W(q) = 4π/(q² ε(q)).

Since d³q = q² dq dΩ, the q² of the volume element cancels that of the Coulomb interaction:

J_mm' = ∫ d³q/(2π)³ · 4π|ρ(q)|²/(q²ε) = (2/π) ∫₀^∞ dq ⟨|ρ(q)|²⟩/ε(q),

where ⟨ ⟩ is the average over directions of q. In a direct integral the product of the two orbital densities takes the place of |ρ(q)|². Each exchange integral thus averages 1/ε(q) with a weight that starts as q⁴ or higher. The mean direct integral U, derived below, averages it with a weight that starts as q⁰.

This alone does not protect J: if ε were constant, both integrals would shrink by the same factor. The second ingredient is that ε(q) falls to 1 at large q. J is screened far less than U when that fall is nearly complete at the wavevectors where the exchange density lives, while ε is still well above 1 over much of the U weight.

**U and J as radial integrals**

The direction average of e^(iq·(r−r')) is j₀(q|r−r'|). Insert e^(iq·r) = Σ_k (2k+1) i^k j_k(qr) P_k(cos of the angle between q and r) and its conjugate at r'. The average of the product of two Legendre polynomials is δ_kk' P_k(cos γ)/(2k+1), with γ the angle between r and r'. Hence

W(|r−r'|) = Σ_k P_k(cos γ) (2k+1)(2/π) ∫dq j_k(qr) j_k(qr')/ε(q).

With R(r) the common radial function, the screened Slater integrals are

F^k = (2k+1)(2/π) ∫₀^∞ dq A_k(q)²/ε(q), A_k(q) = ∫₀^∞ dr r²R² j_k(qr).

At small q, A_k ~ q^k.

Define U as the mean of all 25 direct integrals. The summed density Σ_m φ_m² = 5R²/4π is spherical, so k = 0 alone survives and U = F0.

For exchange, use Σ_m φ_m(r)φ_m(r') = (5/4π) R(r)R(r') P₂(cos γ). The sum over all 25 pairs needs P₂², which is

P₂² = 1/5 + (2/7)P₂ + (18/35)P₄.

Since ½∫P_k² d(cos γ) = 1/(2k+1),

Σ_mm' J_mm' = 25[F0/5 + (2/7)F2/5 + (18/35)F4/9] = 5F0 + (10/7)(F2+F4).

The terms m = m' are self-interactions and must be removed. For the z² orbital the density is (R²/4π)(1 + (10/7)P₂ + (18/7)P₄). A term a_k P_k contributes a_k²F^k/(2k+1)², so the self-interaction is

F0 + (100/49)F2/25 + (324/49)F4/81 = F0 + (4/49)(F2+F4).

It is the same for every real d orbital. Such an orbital is fixed by a traceless symmetric 3×3 matrix Q, and its self-interaction is a rotation-invariant quartic in Q. The invariants of Q are built from Tr Q² and Tr Q³, so the quartic must be proportional to (Tr Q²)², which normalization fixes.

Subtracting five self-terms and dividing by the 20 ordered distinct pairs gives

mean J_mm' = [10/7 − 20/49](F2+F4)/20 = 5(F2+F4)/98 = (5/7)J, J = (F2+F4)/14.

The monopole integral F0 has cancelled. J is the usual Hund parameter, and it has the same screening ratio as the mean exchange integral.

**Where the weights lie**

Take R ∝ r²e^(−ζr) and set s = 2ζ, x = q/s, D = s²+q². Normalization gives r²R² = s⁷r⁶e^(−sr)/720.

For k = 0, write j₀ = sin(qr)/(qr):

A₀ = (s⁷/720)(120/q) Im (s+iq)⁶/D⁶, Im (s+iq)⁶ = 6s⁵q − 20s³q³ + 6sq⁵.

For the others, start from ∫r²e^(−sr)j₀ dr = 2s/D². The relation d/dq[q^(−k)j_k(qr)] = −r q^(−k) j_(k+1)(qr) raises k by one. Repeated use gives

∫ r^(k+2) e^(−sr) j_k(qr) dr = 2s(2q)^k (k+1)!/D^(k+2).

For k = 4 this is the integral needed. For k = 2 it is 48q²s/D⁴, and two derivatives in s supply the missing r²: d²(s/D⁴)/ds² = s(56s²−24q²)/D⁶. Multiplying by s⁷/720,

A₀ = (1 − 10x²/3 + x⁴)/(1+x²)⁶
A₂ = (8/15) x²(7−3x²)/(1+x²)⁶
A₄ = (16/3) x⁴/(1+x²)⁶.

For ε = 1 the integrals reduce to Beta functions, ∫₀^∞ x^(2j)/(1+x²)¹² dx = ½B(j+½, 23/2−j), and give

F0 = 793ζ/3072, F2 = 2093ζ/15360, F4 = 91ζ/1024.

Let g_U ∝ A₀² and g_J ∝ 5A₂² + 9A₄² be the weights in q, each normalized to 1. With y = x², the difference g_J − g_U is a positive factor times

−3.87 + 25.83y + 258.76y² − 239.50y³ + 1190.10y⁴.

Its derivative is 25.83 + y(517.5 − 718.5y + 4760.4y²). The bracket has a negative discriminant, so the derivative is positive for y ≥ 0 and the polynomial has a single positive zero. For ζ = 3 bohr⁻¹ it lies at q_c = 1.73 bohr⁻¹. Below q_c the U weight is larger, above it the J weight.

Now let ε(q) be positive and nowhere increasing. Then (g_J − g_U)[1/ε(q) − 1/ε(q_c)] ≥ 0 at every q. Integrate over q; the constant 1/ε(q_c) drops out because both weights integrate to 1. The result is

J/J_bare ≥ U/U_bare.

This fixes the order for this orbital shape. The size of the gap depends on ε(q).

**A dielectric function with the right tail**

At large q the response follows from perturbation theory. A weak potential V cos(q·r) mixes a slow electron with states higher by about q²/2, each with amplitude −(V/2)/(q²/2) = −V/q². Adding the states at +q and −q changes the wavefunction by the factor 1 − (2V/q²)cos(q·r), and the density n by −(4nV/q²)cos(q·r). In RPA, therefore,

ε(q) → 1 + (4π/q²)(4n/q²) = 1 + 16πn/q⁴.

A simple function with this tail and the value ε₀ at q = 0 is

ε(q) = 1 + (ε₀−1)/(1+q²/q_s²)², 16πn = (ε₀−1)q_s⁴.

It bounds the loss of J. Since 1 − 1/ε = (ε₀−1)/[(ε₀−1) + (1+q²/q_s²)²] ≤ 16πn/q⁴,

1 − J/J_bare ≤ 16πn ⟨q⁻⁴⟩_J,

where ⟨ ⟩_J is the average with weight g_J. It is finite because g_J starts as q⁴. The same average with g_U diverges, so this bound gives no information on U. The bound contains the density of the screening electrons but not ε₀.

**How large: a worked case**

Choose round model parameters: ζ = 3 bohr⁻¹, ε₀ = 6, q_s = 0.8 bohr⁻¹. Then 16πn = 5 × 0.8⁴ = 2.048 bohr⁻⁴ and n = 0.041 bohr⁻³. The integrals, in hartree, are

F0: bare 0.7744, screened 0.3357, ratio 0.43
F2: bare 0.4088, screened 0.3828, ratio 0.94
F4: bare 0.2666, screened 0.2642, ratio 0.99.

Thus

U: 0.774 → 0.336 hartree (21.1 → 9.1 eV), a loss of 57% of the bare value
J: (0.4088+0.2666)/14 = 0.0482 → (0.3828+0.2642)/14 = 0.0462 hartree (1.31 → 1.26 eV), a loss of 4%.

The weights show why. Of the U weight, 59% lies below q_s; of the J weight, 0.3%. The median wavevectors are 0.65 bohr⁻¹ for U and 3.35 bohr⁻¹ for J, where ε is 2.80 and 1.015.

The bound gives 2.048 × 0.0794 = 0.16 for the relative loss of J, against the actual 0.04. It is safe but loose, because it replaces 1 − 1/ε by its large-q form even at small q.

**The same result in real space**

Put c = √(ε₀−1) q_s² and μ² = q_s² − ic, with Re μ > 0. The model gives 1/ε = 1 − c Im[1/(q²+μ²)]. Splitting 1/[q²(q²+μ²)] into (1/μ²)[1/q² − 1/(q²+μ²)] and transforming each part,

W(r) = [1 − c Im((1−e^(−μr))/μ²)]/r.

Expanding the exponential,

W(r) = 1/r − C + b r² + O(r³), C = c Im(1/μ), b = −(c/6) Im μ.

The term linear in r is absent because its coefficient is real. Here C = 0.62 hartree.

At short range, screening is thus mostly a constant shift. It lowers a direct integral by C, because both densities carry unit charge. It changes an exchange integral by −C(∫ρ)² = 0. The r² term also drops out of J, because

∬ρ(r)ρ(r')|r−r'|² = 2(∫ρ)(∫ρr²) − 2|∫ρ r|²,

and both monopole and dipole vanish.

The actual drop of U, 0.44 hartree, is smaller than C because the induced potential W − 1/r weakens with distance: it is (0.475−1)/1 = −0.52 hartree at 1 bohr and (0.232−1)/2 = −0.38 hartree at 2 bohr. The drop of J is 0.002 hartree.

Part of this argument survives without the homogeneous model. In a crystal the induced interaction depends on r and r' separately. Any part of it that depends on one of the two positions alone still vanishes between exchange densities, by orthogonality.

**When the protection weakens**

In this model the screening ratios depend on ε₀ and q_s/ζ alone, because ζ can be scaled out of the integrals. With ε₀ = 6 and ζ = 3 bohr⁻¹:

q_s = 0.4 bohr⁻¹: U/U_bare = 0.65, J/J_bare = 0.99
q_s = 0.8 bohr⁻¹: 0.43, 0.96
q_s = 1.6 bohr⁻¹: 0.26, 0.80
q_s = 3.2 bohr⁻¹: 0.19, 0.49
q_s = 20 bohr⁻¹: 0.17, 0.18.

In the last row ε is still above 5 over nearly all of the J weight, and both ratios are close to 1/6. The missing monopole is still missing, but it hardly helps any more.

There are two ways to move down this list. One is denser screening charge: at fixed ε₀, n grows as q_s⁴, so q_s = 3.2 bohr⁻¹ already requires 256 times the density of the worked case. The other is a more diffuse orbital: halving ζ at q_s = 0.8 bohr⁻¹ gives the ratios of the third row, and J then loses 20%.

Raising ε₀ at fixed n acts differently. From ε₀ = 3 to ε₀ = 50, U/U_bare falls from 0.55 to 0.29, while J/J_bare moves from 0.964 to 0.948. At this density, where 16πn⟨q⁻⁴⟩_J = 0.16 caps the loss of J whatever ε₀ is, this change of ε₀ moves U far more than J. When q_s is large compared with ζ, as in the last row above, J roughly follows 1/ε₀, as U does more closely.

Low site symmetry is a further limit. If the Wannier functions lack definite parity, the exchange density can have a dipole. Its weight then starts as q² instead of q⁴, and more of it lies where ε is large.

**What to do about it**

Do not scale J by the screening factor of U. In the worked case that would give 0.4335 × 1.313 = 0.57 eV instead of 1.26 eV. Leaving J bare would be wrong by 0.06 eV. If no screened J is available for a compact d shell, the bare J of the actual orbitals is the better estimate, and 16πn⟨q⁻⁴⟩_J limits its error within this model.

Do not carry the ratio J/U from the atom to the solid. Here it rises from 0.062 to 0.138, almost entirely because U falls. Within this model, if ε₀ changes at fixed n while the orbital shape stays the same and 16πn⟨q⁻⁴⟩_J stays small, U needs recalculation before J does.

Converge the two parameters separately. Small q contributes noticeably to U and almost nothing to J, so test U against the Brillouin-zone mesh and the treatment of q → 0. Half of the J weight lies above 3.35 bohr⁻¹ here, so test the bare part of J against the plane-wave cutoff and the shape of the orbital around the maximum of r²R², here at 1 bohr.

Treat a strongly reduced J as a question to be settled. In this model it points to diffuse orbitals or dense screening charge. In a real calculation, ligand tails of the Wannier functions, local fields and anisotropy, all left out here, may also contribute; comparing the bare J of the Wannier functions with that of the atomic orbital shows how much of the reduction is already present in the bare integral.

The closed forms, the angular algebra, W(r) and the density tail are checked by independent routes in the accompanying numerical check.

Output of the numerical check

The listing of the program is left out; the values it computed are these.

```
zeta = 3.0 1/bohr, eps0 = 6.0, qs = 0.8 1/bohr
electron density implied by eps tail = 0.0407 bohr^-3
16 pi n = 2.0480 bohr^-4
F0: bare/zeta = 793/3072, bare = 0.77441 Ha, screened = 0.33569 Ha, ratio = 0.4335
F2: bare/zeta = 2093/15360, bare = 0.40879 Ha, screened = 0.38281 Ha, ratio = 0.9364
F4: bare/zeta = 91/1024, bare = 0.26660 Ha, screened = 0.26416 Ha, ratio = 0.9908
U: bare = 0.77441 Ha = 21.073 eV, screened = 0.33569 Ha = 9.135 eV
J: bare = 0.04824 Ha = 1.313 eV, screened = 0.04621 Ha = 1.257 eV
U/U_bare = 0.4335, effective eps for U = 2.307
J/J_bare = 0.9579, effective eps for J = 1.044
J/U: bare = 0.0623, screened = 0.1377
median q: U 0.653, J 3.350 1/bohr
eps at median q: U 2.799, J 1.015
weight below qs: U 0.5915, J 0.0028
weight difference J-U, coefficients of y^0..y^4: -3.87 25.83 258.76 -239.50 1190.10
single crossing of the weights at q = 1.733 1/bohr
mean q^-4 over J weight = 0.0794 bohr^4
loss of J: actual 0.0421, upper bound 0.1626
c = 1.4311 bohr^-2, mu = 1.0506 -0.6811i 1/bohr
short-range constant C = 0.6217 Ha, actual drop of U = 0.4387 Ha, drop of J = 0.00203 Ha
r = 0.5 bohr: r W(r) = 0.7048
r = 1.0 bohr: r W(r) = 0.4751
r = 2.0 bohr: r W(r) = 0.2324
r = 5.0 bohr: r W(r) = 0.1620
scan of qs (1/bohr) at fixed eps0: U/U_bare, J/J_bare
  qs = 0.4: 0.6462, 0.9949
  qs = 0.8: 0.4335, 0.9579
  qs = 1.6: 0.2635, 0.7968
  qs = 3.2: 0.1927, 0.4945
  qs = 20.0: 0.1673, 0.1774
scan of eps0 at fixed density: qs (1/bohr), U/U_bare, J/J_bare
  eps0 = 3: 1.006, 0.5535, 0.9642
  eps0 = 6: 0.800, 0.4335, 0.9579
  eps0 = 12: 0.657, 0.3624, 0.9537
  eps0 = 50: 0.452, 0.2903, 0.9484
largest real-space vs q-space shift difference = 3.8e-09 Ha
largest angular-algebra difference = 4.4e-15 Ha
Fermi-sphere response / tail law at q = 20 kF: 1.00201
tests ok
```
